# Numerov and Bates-Damgaard dipole integrals tested on a model atom: test program

```python
# Coulomb approximation for alkali-like dipole integrals R = int u r u' dr (Hartree atomic units).
# E = -1/(2 nu^2), nu = n - mu.  With r = x^2, u = sqrt(x) chi:  chi'' = g chi,
# g = (2l+1/2)(2l+3/2)/x^2 - 8 + 4x^2/nu^2.  Under test: inward Numerov stopped at r_c gives, to O(h^4),
# N^(-1/2) w, with w = K W_{nu,l+1/2}(2r/nu), K^-2 = nu^2 G(nu+l+1) G(nu-l), N = int_{rc}^inf w^2 dr;
# the exact state outside the core is zeta^(-1/2) w, zeta = 1 + dmu/dnu; Bates-Damgaard (BD) integrates
# the truncated asymptotic series of w w' term by term.  Reference: B-spline diagonalisation of the
# model V = -(1+(Z-1)exp(-a r))/r, whose levels are the input energies.  All u > 0 at large r.
import numpy as np, sympy as sp, mpmath as mp
from scipy.interpolate import BSpline
from scipy.linalg import eigh
from scipy.integrate import solve_ivp, quad
from scipy.constants import physical_constants as pc, e as qe, c as clight
mp.mp.dps = 30
Z, a, h0, xc0 = 11.0, 2.5, 0.01, 1.0

# ---- symbolic: change of variable and Numerov residual
r_, x_, h_ = sp.symbols('r x h', positive=True)
f = sp.cos(2*x_)*sp.exp(-x_**2) + x_**3
lhs = sp.diff(r_**sp.Rational(1, 4)*f.subs(x_, sp.sqrt(r_)), r_, 2).subs(r_, x_**2)
rhs = sp.diff(f, x_, 2)/(4*x_**sp.Rational(3, 2)) - 3*f/(16*x_**sp.Rational(7, 2))
assert all(abs(float((lhs - rhs).subs(x_, v))) < 1e-11 for v in (0.4, 1.3, 2.1))
cs = sp.symbols('c0:8'); y = sum(cs[k]*x_**k for k in range(8)); y2 = sp.diff(y, x_, 2)
res = (y.subs(x_, h_) - 2*y.subs(x_, 0) + y.subs(x_, -h_)
       - h_**2/12*(y2.subs(x_, h_) + 10*y2.subs(x_, 0) + y2.subs(x_, -h_)))
assert sp.expand(res + h_**6*sp.diff(y, x_, 6).subs(x_, 0)/240) == 0

# ---- Numerov
def simpson(v, h): return h/3*(v[0] + v[-1] + 4*v[1:-1:2].sum() + 2*v[2:-1:2].sum())
def numerov(nu, l, h=h0, xc=xc0, xout=None, seed=(0.0, 1e-10)):
    if xout is None: xout = np.sqrt(2*nu*(nu + 15))
    m = int(round((xout - xc)/h)); m += m % 2
    x = xc + h*np.arange(m + 1)
    t = h*h/12*((2*l + .5)*(2*l + 1.5)/x**2 - 8 + 4*x**2/nu**2)
    chi = np.zeros(m + 1); chi[m], chi[m-1] = seed
    for i in range(m - 1, 0, -1):
        chi[i-1] = (2*(1 + 5*t[i])*chi[i] - (1 - t[i+1])*chi[i+1])/(1 - t[i-1])
    return x, chi/np.sqrt(2*simpson(chi**2*x**2, h))
def R_num(n1, l1, n2, l2, h=h0, xc=xc0, seed=(0.0, 1e-10)):
    x, c1 = numerov(n1, l1, h, xc, seed=seed); xb, c2 = numerov(n2, l2, h, xc)
    m = min(len(x), len(xb))
    return 2*simpson(c1[:m]*c2[:m]*x[:m]**4, h)

# ---- Whittaker functions and BD
def K(nu, l): return 1/mp.sqrt(nu**2*mp.gamma(nu + l + 1)*mp.gamma(nu - l))
def w(nu, l, r): return K(nu, l)*mp.whitw(nu, l + mp.mpf(1)/2, 2*r/nu)
def s(nu, l, r): return K(nu, l)*mp.gamma(nu+l+1)/mp.gamma(2*l+2)*mp.whitm(nu, l + mp.mpf(1)/2, 2*r/nu)
def D(fn, x0, d=mp.mpf(10)**-8): return (fn(x0 + d) - fn(x0 - d))/(2*d)
def coeffs(nu, l, T):
    A = [mp.mpf(1)]
    for t in range(1, T + 1): A.append(A[-1]*nu/(2*t)*(l*(l + 1) - (nu - t)*(nu - t + 1)))
    return A
def bd_parts(n1, l1, n2, l2, extra=0):
    n1, n2 = mp.mpf(n1), mp.mpf(n2); P = int(mp.floor(n1 + n2 - 1)) + extra
    A, B = coeffs(n1, l1, P), coeffs(n2, l2, P)
    cp = [mp.fsum(A[t]*B[p - t] for t in range(p + 1)) for p in range(P + 1)]
    return K(n1, l1)*K(n2, l2)*(2/n1)**n1*(2/n2)**n2, cp, n1 + n2, 1/n1 + 1/n2
def bd_terms(n1, l1, n2, l2, extra=0):
    with mp.workdps(90):
        pre, cp, S, b = bd_parts(n1, l1, n2, l2, extra)
        T = [pre*cp[p]*mp.gamma(S + 2 - p)/b**(S + 2 - p) for p in range(len(cp))]
        return float(mp.fsum(T)), [float(v) for v in T]
def R_bd(*arg, **kw): return bd_terms(*arg, **kw)[0]
def shape(x, chi, xs, ref):
    v = chi[np.rint((xs - x[0])/(x[1] - x[0])).astype(int)]*np.sqrt(xs)
    sc = v @ ref/(ref @ ref)
    return sc, np.max(abs(v/sc - ref))/np.max(abs(ref))

# ---- order h^4, seed suppression
nt = 5.3; xs = 1.0 + 0.2*np.arange(26)
ref = np.array([float(w(mp.mpf(nt), 1, mp.mpf(v)**2)) for v in xs])
er = [shape(*numerov(nt, 1, h), xs, ref)[1] for h in (0.04, 0.02, 0.01)]
assert all(14 < er[i]/er[i+1] < 18 for i in (0, 1)) and er[2] < 1e-6
xa, ca = numerov(nt, 1, xout=9.6); xb, cb = numerov(nt, 1, xout=10.6)
ratio = shape(xb, cb, xs, ref)[1]/shape(xa, ca, xs, ref)[1]
pred = np.exp(-2*quad(lambda r: np.sqrt(1/nt**2 - 2/r + 2/r**2), xa[-1]**2, xb[-1]**2)[0])
assert abs(ratio/pred - 1) < 0.15      # leading WKB estimate only
print("test state nu = %.1f, l = 1" % nt)
print("shape error h=.04,.02,.01: %.3e %.3e %.3e" % tuple(er))
print("error ratios: %.2f %.2f" % (er[0]/er[1], er[1]/er[2]))
print("seed error ratio r_out %.2f/%.2f bohr: %.4e, WKB %.4e" % (xb[-1]**2, xa[-1]**2, ratio, pred))

# ---- B-spline reference
deg, nint, rmax = 7, 200, 160.0
br = rmax*(np.arange(nint + 1)/nint)**2
kn = np.concatenate(([0.0]*deg, br, [rmax]*deg)); nb = len(kn) - deg - 1
gx, gw = np.polynomial.legendre.leggauss(12)
rg = (0.5*(br[1:] + br[:-1])[:, None] + 0.5*np.diff(br)[:, None]*gx).ravel()
wg = (0.5*np.diff(br)[:, None]*gw).ravel()
BS = BSpline(kn, np.eye(nb), deg); B0 = BS(rg)[:, 1:-1]; B1 = BS(rg, nu=1)[:, 1:-1]
Sm = B0.T @ (wg[:, None]*B0); Tm = 0.5*B1.T @ (wg[:, None]*B1)
def V(r, Zc): return -(1 + (Zc - 1)*np.exp(-a*r))/r
def solve(Zc, lmax, nmax):
    out = {}
    for l in range(lmax + 1):
        H = Tm + B0.T @ ((wg*(V(rg, Zc) + l*(l + 1)/(2*rg**2)))[:, None]*B0)
        vec = eigh(H, Sm)[1]
        for n in range(l + 1, nmax + 1):
            cv = vec[:, n - l - 1]; nu = (-2*(cv @ H @ cv)/(cv @ Sm @ cv))**-0.5
            cf = np.concatenate(([0.0], cv, [0.0]))
            cf = cf*np.sign(BSpline(kn, cf, deg)(2*nu**2))
            out[n, l] = (nu, BSpline(kn, cf, deg))
    return out
def R_ex(st, i, j): return float(np.sum(wg*rg*st[i][1](rg)*st[j][1](rg)))

# ---- hydrogen limit against closed forms
Hy = solve(1.0, 1, 5)
assert all(abs(Hy[k][0] - k[0]) < 1e-7 for k in Hy)
R12 = 128*np.sqrt(6)/243; R30 = 1.5*30*np.sqrt(899)
assert abs(R_ex(Hy, (1, 0), (2, 1)) - R12) < 1e-6
for arg, ex in (((1, 0, 2, 1), R12), ((30, 0, 30, 1), R30), ((3, 1, 3, 2), 4.5*np.sqrt(5))):
    assert abs(R_bd(*arg)/ex - 1) < 1e-12
    assert abs(R_num(*arg, xc=0.2 if arg[3] == 2 else 0.1)/ex - 1) < 1e-5
print("H 1s-2p: closed %.6f Numerov %.6f BD %.6f bohr" % (R12, R_num(1, 0, 2, 1, xc=0.1), R_bd(1, 0, 2, 1)))
print("H 30s-30p: closed %.4f Numerov %.4f BD %.4f bohr" % (R30, R_num(30, 0, 30, 1, xc=0.1), R_bd(30, 0, 30, 1)))

# ---- model atom
st = solve(Z, 2, 6); L = 'spd'
print("model Z = %.0f, a = %.1f /bohr, h = %.2f bohr^1/2, r_c = %.2f bohr" % (Z, a, h0, xc0**2))
print("extra term in -rV at r_c: %.4f hartree bohr" % ((Z - 1)*np.exp(-a*xc0**2)))
for k in ((3, 0), (4, 0), (6, 0), (3, 1), (4, 1), (6, 1), (3, 2)):
    nu = st[k][0]
    print("%d%s: E = %.7f hartree, nu = %.6f, mu = %.6f" % (k[0], L[k[1]], -0.5/nu**2, nu, k[0] - nu))

def tan_pi_mu(nu, l, Rm=10.0, r0=1e-5):
    rhs_ = lambda r, u: [u[1], (l*(l + 1)/r**2 + 2*V(r, Z) + 1/nu**2)*u[0]]
    F, Fp = solve_ivp(rhs_, (r0, Rm), [1.0, (l + 1)/r0 - Z/(l + 1)], method='DOP853',
                      rtol=1e-12, atol=1e-10).y[:, -1]
    n_, R_ = mp.mpf(nu), mp.mpf(Rm); th = mp.pi*(n_ - l)
    s0, s1 = s(n_, l, R_), D(lambda r: s(n_, l, r), R_)
    w0, w1 = w(n_, l, R_), D(lambda r: w(n_, l, r), R_)
    c0, c1 = (w0 + mp.cos(th)*s0)/mp.sin(th), (w1 + mp.cos(th)*s1)/mp.sin(th)
    assert abs((s0*c1 - s1*c0)*mp.pi*n_**3/2 + 1) < 1e-9
    return float(-(s0*Fp - s1*F)/(c0*Fp - c1*F))
zeta, Nn = {}, {}
for l in (0, 1):
    nu, nu4 = st[3, l][0], st[4, l][0]; n_ = mp.mpf(nu); rc = mp.mpf(xc0)**2
    t0, tt = tan_pi_mu(nu, l), np.tan(np.pi*(nu - l))
    assert abs(np.arctan((t0 + tt)/(1 - t0*tt))) < 1e-6        # nu + mu is an integer
    tp, tm = tan_pi_mu(nu + 1e-3, l), tan_pi_mu(nu - 1e-3, l)
    zeta[l] = 1 + np.arctan((tp - tm)/(1 + tp*tm))/np.pi/2e-3
    z_amp = float(w(n_, l, mp.mpf(10))**2)/float(st[3, l][1](10.0))**2
    assert abs(z_amp - zeta[l]) < 1e-5
    z_est = 1 + ((4 - nu4) - (3 - nu))/(0.5/nu**2 - 0.5/nu4**2)/nu**3
    assert abs(z_est - zeta[l]) < 1e-2                          # neglects curvature of mu(E)
    x, chi = numerov(nu, l)
    Nn[l] = float(w(n_, l, mp.mpf(4))**2)/(chi[100]**2*x[100])
    wp = lambda n: D(lambda r: w(n, l, r), rc)
    N_wr = 0.5*n_**3*(w(n_, l, rc)*D(wp, n_) - wp(n_)*D(lambda n: w(n, l, rc), n_))
    assert abs(Nn[l] - float(N_wr)) < 1e-6
    pin = quad(lambda r: float(st[3, l][1](r))**2, 0, xc0**2, limit=200)[0]
    print("3%s: K = %.6f, zeta = %.6f (amplitude %.6f, two-level %.4f)" % (L[l], K(n_, l), zeta[l], z_amp, z_est))
    print("3%s: N = %.6f (Wronskian %.6f), exact weight inside r_c = %.5f" % (L[l], Nn[l], N_wr, pin))

# ---- divergence at small r
ns, npp = st[3, 0][0], st[3, 1][0]
def C(nu, l): return K(nu, l)*mp.factorial(2*l)*mp.gamma(nu - l)*mp.sin(mp.pi*(nu - l))/mp.pi*(nu/2)**l
for n_, l in ((mp.mpf(npp), 1), (mp.mpf('3.4'), 2)):
    r0 = mp.mpf('1e-4')
    assert abs(w(n_, l, r0)*r0**l/(C(n_, l)*(1 + r0/l)) - 1) < 1e-6
x, chi = numerov(npp, 1, h=0.0025, xc=0.05)
chi = chi*float(w(mp.mpf(npp), 1, mp.mpf(4)))/(chi[780]*np.sqrt(x[780]))
piece = 2*simpson((chi**2*x**2)[:21], 0.0025)
Cp = float(C(mp.mpf(npp), 1)); ppred = Cp**2*(1/x[0]**2 - 1/x[20]**2 + 2*np.log(x[20]**2/x[0]**2))
assert abs(piece/ppred - 1) < 1e-3
print("3p: C = %.6f bohr^1/2; int w^2 on [%.4f,%.4f] bohr = %.4f, formula %.4f" % (Cp, x[0]**2, x[20]**2, piece, ppred))

# ---- BD series and term-by-term integral
n_ = mp.mpf(npp); r1 = mp.mpf(60)
ser = K(n_, 1)*mp.exp(-r1/n_)*(2*r1/n_)**n_*mp.fsum(v*r1**-t for t, v in enumerate(coeffs(n_, 1, 14)))
assert abs(ser/w(n_, 1, r1) - 1) < 1e-10
pre, cp, S, b = bd_parts(ns, 0, npp, 1)
qd = mp.quad(lambda r: pre*mp.exp(-b*r)*mp.fsum(v*r**(S+1-p) for p, v in enumerate(cp)), [0, 2, 10, 40, 120])
assert abs(float(qd) - R_bd(ns, 0, npp, 1)) < 1e-9
print("BD 3s-3p: beta = %.6f /bohr, nu+nu' = %.6f, P = %d, prefactor = %.6f" % (b, S, len(cp) - 1, pre))
print("a_t(3s):", " ".join("%.5f" % v for v in coeffs(mp.mpf(ns), 0, len(cp))))
print("a_t(3p):", " ".join("%.5f" % v for v in coeffs(n_, 1, len(cp))))
print("c_p, p=0..P+1:", " ".join("%.5f" % v for v in bd_parts(ns, 0, npp, 1, 1)[1]))
print("terms p=0..P+1 (bohr):", " ".join("%.5f" % v for v in bd_terms(ns, 0, npp, 1, 1)[1]))

# ---- dipole table
print("pair: exact, Numerov, BD, BD(P+1) in bohr; errors Numerov, BD in %")
for i, j, tol in (((3, 0), (3, 1), .05), ((3, 1), (4, 0), .05), ((3, 1), (3, 2), .05),
                  ((4, 0), (4, 1), .05), ((6, 0), (6, 1), .01), ((3, 0), (4, 1), None)):
    arg = (st[i][0], i[1], st[j][0], j[1])
    ex, nm, bd = R_ex(st, i, j), R_num(*arg), R_bd(*arg)
    if tol: assert abs(nm/ex - 1) < tol and abs(bd/ex - 1) < tol
    else: assert abs(nm - ex) < 0.15 and abs(bd - ex) < 0.15
    assert abs(R_num(*arg, seed=(1e-10, 1e-10)) - nm) < 1e-8 and abs(R_num(*arg, h=0.005) - nm) < 1e-5
    print("%d%s-%d%s: %.5f %.5f %.5f %.5f ; %+.2f %+.2f" % (i[0], L[i[1]], j[0], L[j[1]], ex, nm, bd,
          R_bd(*arg, extra=1), 100*(nm/ex - 1), 100*(bd/ex - 1)))
Rsp = R_num(ns, 0, npp, 1)
core = quad(lambda r: r*float(st[3, 0][1](r)*st[3, 1][1](r)), 0, xc0**2, limit=200)[0]
print("3s-3p Numerov rescaled to zeta norm: %.5f bohr" % (Rsp*np.sqrt(Nn[0]*Nn[1]/zeta[0]/zeta[1])))
print("3s-3p exact part from r < r_c: %.5f bohr" % core)
for xc in (0.1, 0.3, 0.7, 1.0, 1.2, 1.5):
    print("r_c = %.2f bohr: 3s-3p %.5f, 3p-3d %.5f bohr" % (xc**2, R_num(ns, 0, npp, 1, xc=xc),
          R_num(npp, 1, st[3, 2][0], 2, xc=xc)))

# ---- Rydberg pair, defects frozen at n = 6
n1, n2 = 24 + st[6, 0][0], 24 + st[6, 1][0]
x, chi = numerov(n1, 0); xr = np.array([2.0, 10.0, 25.0, 40.0])
sc, e30 = shape(x, chi, xr, np.array([float(w(mp.mpf(n1), 0, mp.mpf(v)**2)) for v in xr]))
assert e30 < 1e-5
i0 = np.where(chi[:-2]*chi[1:-1] < 0)[0]; zx = x[i0] - chi[i0]*h0/(chi[i0+1] - chi[i0])
assert np.diff(zx).min() > np.pi/np.sqrt(8) - 1e-4
nm, bd = R_num(n1, 0, n2, 1), R_bd(n1, 0, n2, 1)
assert abs(nm/bd - 1) < 1e-3
print("30s, 30p: nu = %.6f, %.6f; 30s r_out = %.1f bohr, %d points" % (n1, n2, x[-1]**2, len(x)))
print("30s node gap in x: %.4f to %.4f, bound %.4f bohr^1/2" % (np.diff(zx).min(), np.diff(zx).max(), np.pi/np.sqrt(8)))
print("30s node gap in r: %.2f to %.2f bohr; N = %.7f" % (np.diff(zx**2).min(), np.diff(zx**2).max(), sc**-2))
print("30s-30p: Numerov %.4f, BD %.4f bohr, rel. diff %.2e" % (nm, bd, nm/bd - 1))

dE = 0.5/ns**2 - 0.5/npp**2; deb = qe*pc['Bohr radius'][0]*clight/1e-21
print("3s-3p gap: %.6f hartree = %.4f eV" % (dE, dE*pc['Hartree energy in eV'][0]))
print("1 e bohr = %.5f debye" % deb)
print("e R(3s-3p): exact %.3f, Numerov %.3f, BD %.3f debye" % (R_ex(st, (3, 0), (3, 1))*deb, Rsp*deb, R_bd(ns, 0, npp, 1)*deb))
print("no test failed")
```

It prints:

```
test state nu = 5.3, l = 1
shape error h=.04,.02,.01: 1.083e-06 6.773e-08 4.234e-09
error ratios: 15.99 16.00
seed error ratio r_out 112.36/92.16 bohr: 6.0034e-03, WKB 5.8901e-03
H 1s-2p: closed 1.290266 Numerov 1.290267 BD 1.290266 bohr
H 30s-30p: closed 1349.2498 Numerov 1349.2498 BD 1349.2498 bohr
model Z = 11, a = 2.5 /bohr, h = 0.01 bohr^1/2, r_c = 1.00 bohr
extra term in -rV at r_c: 0.8208 hartree bohr
3s: E = -0.1809864 hartree, nu = 1.662119, mu = 1.337881
4s: E = -0.0700063 hartree, nu = 2.672492, mu = 1.327508
6s: E = -0.0228593 hartree, nu = 4.676848, mu = 1.323152
3p: E = -0.1089599 hartree, nu = 2.142159, mu = 0.857841
4p: E = -0.0502176 hartree, nu = 3.155420, mu = 0.844580
6p: E = -0.0187648 hartree, nu = 5.161940, mu = 0.838060
3d: E = -0.0556703 hartree, nu = 2.996906, mu = 0.003094
3s: K = 0.517365, zeta = 0.979469 (amplitude 0.979469, two-level 0.9796)
3s: N = 0.969765 (Wronskian 0.969765), exact weight inside r_c = 0.01434
3p: K = 0.179937, zeta = 0.975715 (amplitude 0.975715, two-level 0.9770)
3p: N = 0.968175 (Wronskian 0.968175), exact weight inside r_c = 0.00856
3p: C = -0.049583 bohr^1/2; int w^2 on [0.0025,0.0100] bohr = 0.7444, formula 0.7444
BD 3s-3p: beta = 1.068461 /bohr, nu+nu' = 3.804277, P = 2, prefactor = 0.109299
a_t(3s): 1.00000 -0.91460 -0.08502 0.01065
a_t(3p): 1.00000 -0.47844 -0.47084 -0.35670
c_p, p=0..P+1: 1.00000 -1.39303 -0.11829 0.12525
terms p=0..P+1 (bohr): 6.41769 -1.98825 -0.04742 0.01913
pair: exact, Numerov, BD, BD(P+1) in bohr; errors Numerov, BD in %
3s-3p: 4.53047 4.56869 4.38202 4.40115 ; +0.84 -3.28
3p-4s: 4.44089 4.46462 4.40636 4.39748 ; +0.53 -0.78
3p-3d: 6.08892 6.11303 6.02100 6.02158 ; +0.40 -1.12
4s-4p: 10.50173 10.52676 10.42061 10.42357 ; +0.24 -0.77
6s-6p: 29.14823 29.16296 29.11199 29.10583 ; +0.05 -0.12
3s-4p: -0.38030 -0.38153 -0.34341 -0.35429 ; +0.32 -9.70
3s-3p Numerov rescaled to zeta norm: 4.52841 bohr
3s-3p exact part from r < r_c: 0.00571 bohr
r_c = 0.01 bohr: 3s-3p 3.99886, 3p-3d 1.72220 bohr
r_c = 0.09 bohr: 3s-3p 4.43775, 3p-3d 5.95774 bohr
r_c = 0.49 bohr: 3s-3p 4.54704, 3p-3d 6.09882 bohr
r_c = 1.00 bohr: 3s-3p 4.56869, 3p-3d 6.11303 bohr
r_c = 1.44 bohr: 3s-3p 4.57946, 3p-3d 6.11435 bohr
r_c = 2.25 bohr: 3s-3p 4.74059, 3p-3d 6.15901 bohr
30s, 30p: nu = 28.676848, 29.161940; 30s r_out = 2506.0 bohr, 4907 points
30s node gap in x: 1.1193 to 2.4403, bound 1.1107 bohr^1/2
30s node gap in r: 6.01 to 176.29 bohr; N = 0.9999942
30s-30p: Numerov 956.2204, BD 956.2196 bohr, rel. diff 8.53e-07
3s-3p gap: 0.072026 hartree = 1.9599 eV
1 e bohr = 2.54175 debye
e R(3s-3p): exact 11.515, Numerov 11.612, BD 11.138 debye
no test failed
```
